# Stabilizing a negative-capacitance ferroelectric with a small series capacitance

Take a ferroelectric layer of thickness $t_f$ between parallel plates, in series with an ordinary capacitance $C_s$ per unit area. With no applied voltage, reversing the polarization $P$ leaves the energy unchanged, so the energy contains even powers of $P$ and the stability of $P=0$ rests on the quadratic term. The quartic Landau coefficient cannot enter the threshold. What remains is the quadratic Landau coefficient $\alpha<0$ (unit m/F), the background permittivity $\varepsilon_b$ (F/m), $t_f$ (m) and $C_s$ (F/m²). These form two dimensionless groups, so for uniform polarization the threshold must read

$$C_s|\alpha|t_f=F(\varepsilon_b|\alpha|).$$

The energy will give $F(x)=1-x$. It will also show that a wide film needs a second condition, because its polarization need not stay uniform.

Let $P$ point along the film normal $z$, and write the displacement in the ferroelectric as $D=\varepsilon_bE+P$. Here $\varepsilon_b$ is an absolute permittivity that collects the vacuum and the non-ferroelectric response. The Landau energy density, in mean field, is

$$f(P)=\tfrac12\alpha P^2+\tfrac14\beta P^4,\qquad \alpha<0,\ \beta>0.$$

The series element is a linear dielectric with permittivity $\varepsilon_d$ and thickness $t_d$, so $C_s=\varepsilon_d/t_d$. The interface carries no free charge. Gauss's law then makes $D$ equal in both layers to the free charge $Q$ per area on the plate, and the ferroelectric field is $E_f=(Q-P)/\varepsilon_b$. Adding the background field energy $\varepsilon_bE_f^2/2$, the dielectric energy and the work of a source at fixed voltage $V$ gives, per unit area,

$$G(P,Q)=t_f\left[f(P)+\frac{(Q-P)^2}{2\varepsilon_b}\right]+\frac{Q^2}{2C_s}-QV.$$

Its two stationarity conditions are

$$f'(P)=\frac{Q-P}{\varepsilon_b}=E_f,\qquad V=t_fE_f+\frac{Q}{C_s}.$$

The first is the Landau equation of state and the second adds the layer voltages. Near $P=0$ the first gives $P=E_f/\alpha$, hence $Q=(\varepsilon_b+1/\alpha)E_f$. The layer voltage is $V_f=t_fE_f$, so the ferroelectric's own capacitance is

$$C_f=\frac{Q}{V_f}=\frac{\varepsilon_b-1/|\alpha|}{t_f}.$$

It is negative when $\varepsilon_b|\alpha|<1$, which is assumed from here on unless stated otherwise.

To test stability, let $Q$ relax at fixed $P$. With $a=t_f/\varepsilon_b$ and $b=1/C_s$, the terms containing $Q$ are

$$\tfrac12a(Q-P)^2+\tfrac12bQ^2-QV .$$

They are least at $Q=(aP+V)/(a+b)$, where their value is

$$\frac{aP^2}{2}-\frac{(aP+V)^2}{2(a+b)}
=\frac{ab\,P^2}{2(a+b)}-\frac{aPV}{a+b}-\frac{V^2}{2(a+b)}.$$

Since $ab/(a+b)=1/(\varepsilon_b/t_f+C_s)=t_f/(\varepsilon_b+C_st_f)$, the energy as a function of $P$ is

$$G(P)=t_f\left[\tfrac12A_0P^2+\tfrac14\beta P^4\right]-\frac{aPV}{a+b}+\text{const},$$

$$A_0=\alpha+\frac{1}{\varepsilon_b+C_st_f}.$$

The added positive term is the depolarization energy. A small $C_s$ makes it costly to supply the charge that would screen $P$. The quadratic stiffness $A_0$ is positive when $\varepsilon_b+C_st_f<1/|\alpha|$, that is, when

$$0<C_s<\frac{1/|\alpha|-\varepsilon_b}{t_f}=|C_f|.$$

This is the announced $F(x)=1-x$. When it holds, $G''(P)=t_f(A_0+3\beta P^2)$ is positive for every $P$. There is then one uniform state at each voltage, and no hysteresis. At $C_s=|C_f|$ the quartic term still holds $P=0$, but the linear response diverges. If $\varepsilon_b|\alpha|\ge1$, the upper bound is zero or negative and no positive $C_s$ gives positive stiffness. In that case $C_f$ is not negative either.

The terminal capacitance follows from small changes about any stable state. Write second derivatives of $G$ as subscripts. The stationarity conditions change by

$$G_{PP}\,\delta P+G_{PQ}\,\delta Q=0,\qquad G_{PQ}\,\delta P+G_{QQ}\,\delta Q=\delta V .$$

Solving the first for $\delta P$ and inserting it in the second gives

$$\frac1C=\frac{\delta V}{\delta Q}=G_{QQ}-\frac{G_{PQ}^2}{G_{PP}}
=\frac{G_{PP}G_{QQ}-G_{PQ}^2}{G_{PP}}.$$

At a minimum with nonzero curvature in every direction, numerator and denominator are both positive, so $C>0$. To see which layer contributes what, insert $G_{PP}=t_f(f''+1/\varepsilon_b)$, $G_{PQ}=-t_f/\varepsilon_b$ and $G_{QQ}=t_f/\varepsilon_b+1/C_s$:

$$\frac1C=\frac1{C_s}+\frac{t_f}{\varepsilon_b}\left(1-\frac1{1+\varepsilon_bf''}\right)
=\frac1{C_s}+\frac{t_f}{\varepsilon_b+1/f''}.$$

This is the series rule with the local capacitance of the ferroelectric. At $P=0$, where $f''=\alpha$, it becomes

$$\frac1C=\frac1{C_s}-\frac1{|C_f|},\qquad
C=\frac{C_s|C_f|}{|C_f|-C_s}>C_s>0 .$$

The inequality that stabilizes the state is the one that makes $C$ positive. For small $V$, the dielectric voltage is $Q/C_s=(C/C_s)V$, larger than $V$, while the ferroelectric voltage is $-Q/|C_f|$. The stored energy $Q^2/(2C)$ is the dielectric energy $Q^2/(2C_s)$ minus $Q^2/(2|C_f|)$. The ferroelectric layer thus gives up energy as it moves off the top of its double well.

If $C_s>|C_f|$, then $A_0<0$ and the uniform minima at $V=0$ move to

$$P^2=\frac{-A_0}{\beta}=\frac1\beta\left[|\alpha|-\frac1{\varepsilon_b+C_st_f}\right].$$

There $f''=\alpha+3\beta P^2=2|\alpha|-3/(\varepsilon_b+C_st_f)$, which is still negative while $\varepsilon_b+C_st_f<3/(2|\alpha|)$. If $P$ is kept uniform, the device just above threshold is therefore bistable, its ferroelectric layer still has negative local capacitance, and its total capacitance is positive.

For an example, take $\alpha=-1.0\times10^8$ m/F, $\beta=2.5\times10^9$ m⁵/(F C²), relative permittivities 10 for $\varepsilon_b$ and 300 for $\varepsilon_d$, $t_f=4$ nm and $t_d=2$ nm. These are round model values, not those of a particular film. A BaTiO₃ film strained to match SrTiO₃ has a $|\alpha|$ several times larger, which lowers $|C_f|$ and can violate the criterion at these thicknesses. Here $1/|\alpha|=1.00\times10^{-8}$ F/m and $\varepsilon_b=0.0089\times10^{-8}$ F/m, so $|C_f|=0.991\times10^{-8}/(4\times10^{-9})=2.48$ F/m², or 248 µF/cm². The dielectric has $C_s=133$ µF/cm². Hence

$$C=\frac{132.8\times247.8}{247.8-132.8}\ \mu\text{F/cm}^2\approx286\ \mu\text{F/cm}^2,$$

which is 2.16 times $C_s$.

At $V=20$ mV the linear law would give $Q=5.7$ µC/cm². Solving the two stationarity equations by Newton iteration gives 5.3 µC/cm², lower because the quartic term stiffens the response. The dielectric then carries 39.8 mV and the ferroelectric −19.8 mV. The local capacitance stays negative until $f''=0$, at $P=\sqrt{|\alpha|/(3\beta)}=11.5$ µC/cm², which the equations place at 56 mV. If $C_s$ is instead raised to $1.3|C_f|$, the zero-voltage state has $P=9.6$ µC/cm², a ferroelectric capacitance of −798 µF/cm² and a total of 540 µF/cm².

So far $P$ was uniform. A wide film can instead form stripes of alternating sign, whose average charge vanishes and which therefore escape part of the penalty set by $C_s$. Consider $P=p(z)\cos kx$ at $V=0$. Let a lateral gradient cost $g(\partial_xP)^2/2$, and let the ferroelectric respond in the plane as a linear dielectric of permittivity $\varepsilon_x>0$. The electrodes are ideal and the interface is still free of charge. Gradients along $z$ are left without cost for the moment.

The potential is $\phi(z)\cos kx$. The electrostatic energy is a positive quadratic form in $p$, and its normal modes satisfy $\phi'=\mu p$ with $\mu>0$. Each mode has total stiffness $\alpha+gk^2+\mu$, so the smallest $\mu$ decides. In such a mode the amplitude of $D_z$ is

$$D_z=-\varepsilon_b\phi'+p=e\,\phi',\qquad e=\frac1\mu-\varepsilon_b .$$

The in-plane part, $D_x=-\varepsilon_x\partial_x(\phi\cos kx)$, contributes $\varepsilon_xk^2\phi\cos kx$ to the divergence. With no free charge,

$$e\,\phi''+\varepsilon_xk^2\phi=0 .$$

For $e>0$, the solution that vanishes on the electrode at $z=0$ is $\phi\propto\sin\kappa z$ with $\kappa=k\sqrt{\varepsilon_x/e}$. In the dielectric $\phi\propto\sinh[k(t_f+t_d-z)]$, so at the interface $D_z=-\varepsilon_d\phi'=\varepsilon_dk\coth(kt_d)\,\phi$. Continuity of $\phi$ and $D_z$ requires $e\kappa\cot(\kappa t_f)=\varepsilon_dk\coth(kt_d)$. Because $e\kappa=k\sqrt{\varepsilon_xe}$, this is

$$\sqrt{\varepsilon_xe}\,\cot(\kappa t_f)=\varepsilon_d\coth(kt_d).$$

A negative $e$ would turn the sine into a hyperbolic sine and give the two sides opposite signs, and $e=0$ would force $\phi=0$. Hence $e>0$ for every mode. The smallest $\mu$ belongs to the largest $e$, which means the smallest $\kappa$, so $0<\kappa t_f<\pi/2$. In this interval the left side rises from zero to infinity as $e$ grows, and there is one root $e_1$.

For $k\ge k_0=\sqrt{|\alpha|/g}$ the stiffness is positive already. For $k<k_0$, stability requires $\mu>|\alpha|-gk^2$, or

$$e_1<e_k,\qquad e_k=\frac1{|\alpha|-gk^2}-\varepsilon_b .$$

On the interval just described, this says that at $e=e_k$ the left side of the matching condition exceeds the right. With $\kappa$ now evaluated at $e_k$, that is $\tan(\kappa t_f)<\sqrt{\varepsilon_xe_k}\tanh(kt_d)/\varepsilon_d$. Solving for the thickness gives

$$t_f<t_c(k)=\frac1k\sqrt{\frac{e_k}{\varepsilon_x}}\;
\arctan\!\left[\frac{\sqrt{\varepsilon_xe_k}}{\varepsilon_d}\tanh(kt_d)\right]
\quad\text{for all }0<k<k_0 .$$

As $k\to0$ the arctangent and the hyperbolic tangent reduce to their arguments, and $t_c\to(1/|\alpha|-\varepsilon_b)\,t_d/\varepsilon_d=(1/|\alpha|-\varepsilon_b)/C_s$. This is again $C_s<|C_f|$. The uniform criterion is thus the long-wave end of the stripe criterion.

This settles what "sufficiently small" can achieve. Reducing $C_s$ by thickening the dielectric saturates the factor $\tanh(kt_d)$ at one. Reducing $\varepsilon_d$ toward zero saturates the arctangent at $\pi/2$. For any dielectric, therefore, $t_c(k)<(\pi/2k)\sqrt{e_k/\varepsilon_x}$. Since $e_k<1/(|\alpha|-gk^2)$, choosing $k^2=|\alpha|/(2g)$, where $k^2(|\alpha|-gk^2)$ has its maximum $\alpha^2/(4g)$, gives

$$\min_kt_c(k)<\frac{\pi}{|\alpha|}\sqrt{\frac g{\varepsilon_x}} .$$

In this model, with the dielectric on one side only, a wide film thicker than the right side forms stripes however small $C_s$ is made. Placing dielectric on both sides can raise this ceiling up to twofold. A gradient cost along $z$ adds positive energy, so it can relax the condition on $t_f$ but cannot tighten it.

When the condition holds for all $k$, the quadratic energy is positive for every stripe. At $k=0$, variations along $z$ about the mean have stiffness $\alpha+1/\varepsilon_b>0$. The term $\beta P^4/4$ is convex and the voltage enters linearly, so the whole energy is convex in $P(x,z)$, and the same argument covers both in-plane directions if the film is isotropic in its plane. The uniform solution is then the global minimum at each voltage, not merely a locally stable state.

Add $g=1.0\times10^{-10}$ m³/F and a relative $\varepsilon_x$ of 200 to the example. A positive $\varepsilon_x$ assumes that the film does not polarize spontaneously in its plane, which in BaTiO₃ below the Curie–Weiss temperature of the unstrained crystal takes compressive strain. The same strain also shifts $\alpha$. By a rough estimate from the electrostriction of BaTiO₃, the values of $\alpha$ and $\varepsilon_x$ used here would occur together only several hundred kelvin above room temperature, where the permittivity of SrTiO₃ is well below 300. The example therefore illustrates the model and does not describe a room-temperature BaTiO₃/SrTiO₃ stack. With the dielectric held fixed, the uniform criterion permits $t_f<7.5$ nm. Evaluating $t_c(k)$ on a fine grid of $k$ gives a minimum of 5.1 nm, at a stripe period of 10.5 nm. Between these thicknesses $C_s<|C_f|$ holds and the uniform state is nevertheless unstable. The 4 nm film satisfies both conditions. Its uniform stiffness is $8.5\times10^7$ m/F, but a finite-element solution of the Poisson problem, scanned over $k$, gives $2.3\times10^7$ m/F for the softest stripe. Charging $z$ gradients with the same $g$ raises the latter to $2.5\times10^7$ m/F.

With ideal electrodes, the interface must also be insulating. A wide metal plane between the layers is an equipotential, and for $k\ne0$ a stripe uniform in $z$ then has no field in the ferroelectric. Its stiffness is $\alpha+gk^2$, negative for all $k<k_0$ whatever the value of $C_s$. Half a period at $k_0$ is 3.1 nm here, so a plate much wider than that has room for unstable stripes.

With the same ideal electrodes, slow leakage onto the interface can be harmful even when $P$ remains uniform. Assume first that the interface has so many states that filling them does not shift their energy. At $V=0$, let the interface hold a free charge $-s$ per area. The dielectric lies above the ferroelectric, so Gauss's law gives $D_d-D_f=-s$, that is, $D_f-D_d=s$. A positive current through the dielectric carries charge away from the interface and so increases $s$. If $V_d$ is the dielectric voltage, the ferroelectric voltage is $-V_d$. Then $D_d=C_sV_d$ and, for small signals, $D_f=C_f(-V_d)=|C_f|V_d$. With a conductance $G_t$ per area through the dielectric and none through the ferroelectric,

$$\frac{ds}{dt}=(|C_f|-C_s)\frac{dV_d}{dt}=G_tV_d .$$

The voltage grows at the rate $G_t/(|C_f|-C_s)$. Growth stops when $V_d=0$, which means $f'(P)=0$ and $|P|=\sqrt{|\alpha|/\beta}=20$ µC/cm², the polarization of the short-circuited ferroelectric. A finite density of interface states limits this. Let $C_q$ be that density, per area and energy, times the square of the elementary charge. Filling the states shifts their level by the voltage $s/C_q$, so the current is $G_t(V_d-s/C_q)$ and the rate becomes $G_t[1/(|C_f|-C_s)-1/C_q]$. The charge grows only if $C_q>|C_f|-C_s$, here 115 µF/cm², or about $7\times10^{14}$ states per cm² and eV, roughly one per eV in each unit cell of the interface. A two-dimensional band with the free-electron mass gives only 67 µF/cm², and the charge then decays. Above the threshold the growth stops at a smaller polarization, 13 µC/cm² for $C_q=300$ µF/cm².

To size this for temperatures up to about room temperature, take tunnelling at low voltage through a square barrier of height $U$, with free-electron mass $m$. Summing the transmission $\exp(-2t_d\sqrt{\kappa_b^2+q^2})$ over in-plane wavevectors $q$, with $\kappa_b=\sqrt{2mU}/\hbar$, gives

$$G_t=\frac{e_0^2}{\pi h}\int_{\kappa_b}^{\infty}u\,e^{-2t_du}\,du
=\frac{e_0^2}{\pi h}\left(\frac{\kappa_b}{2t_d}+\frac1{4t_d^2}\right)e^{-2\kappa_bt_d},$$

where $e_0$ is the elementary charge and $u^2=\kappa_b^2+q^2$. For a rough $U=1$ eV this is 2.1 S/cm², and the growth time is $(248-133)\ \mu\text{F}/(2.1\ \text{S})\approx55$ µs. With ideal electrodes and $C_q\gg|C_f|-C_s$, the stabilization is therefore transient. In a wide film a striped interface charge grows somewhat faster than the uniform one, in about 45 µs at a period near 13 nm. The prefactor of the transmission, set to one here, can shorten these times by a factor of a few if both sides are metallic. It lengthens them if the interface holds only a shallow Fermi sea, about tenfold for a depth of 0.02 eV. The exponential makes them very sensitive to barrier height and thickness.

Compared with a real BaTiO₃/SrTiO₃ stack, ideal screening by the electrodes is also an optimistic assumption. A rough effective screening length of 0.01 nm at each electrode acts as a vacuum gap of that width. It changes the series capacitance to

$$C_s'=\left(\frac1{C_s}+\frac{2\times0.01\ \text{nm}}{\varepsilon_0}\right)^{-1}\approx33\ \mu\text{F/cm}^2,$$

and the total from 286 to 38 µF/cm². The state is more stable, with the softest stripe now at $1.7\times10^8$ m/F, but the gain over $C_s'$ is only 1.15 and the total lies below that of the ideal dielectric alone. Leakage also acts differently. The gap at the ferroelectric's own electrode has a capacitance of $\varepsilon_0/(0.01\ \text{nm})\approx89$ µF/cm², which is below $|C_f|$. It therefore stabilizes uniform $P$ by itself, and a small uniform charge on the interface decays instead of growing. The relative permittivity of 300 is also a bulk-like value, probably high for a 2 nm layer. At 20 mV the dielectric field is 0.20 MV/cm, and a rough breakdown field of 1 MV/cm is reached at 278 mV in the ideal model. A cubic term $bD^3$ in the dielectric field, with a rough $b=7\times10^9$ m⁵/(F C²), adds 5% to the linear field at the charge of 5.3 µC/cm² found above, but it lowers the voltage at which 1 MV/cm is reached to about 180 mV.

Temperature acts mainly through $\alpha=(T-T_0)/(\varepsilon_0\Theta)$. With a rough Curie constant $\Theta=1.5\times10^5$ K, the example lies about 130 K below $T_0$, the temperature at which the film's $\alpha$ vanishes. Compressive strain raises this $T_0$ above that of the unstrained crystal. Because $\mu$ does not depend on $\alpha$, the ideal stack loses stability when $|\alpha|$ has grown by the softest stiffness, $2.3\times10^7$ m/F. That corresponds to cooling by about 30 K with the other parameters fixed. In SrTiO₃ the permittivity rises on cooling, which raises $C_s$ and reduces this margin. For ideal electrodes, $\beta>0$ and no gradient cost along $z$, the design rule is therefore $C_s<|C_f|$ at the lowest temperature of use, together with $t_f<t_c(k)$ for all $k<k_0$ and an interface that stays free of mobile charge. With imperfect screening, $C_s'$ takes the place of $C_s$ in the first condition, and both the stripe limit and the effect of interface charge have to be recomputed with the gaps included. If $\beta<0$, which coefficient sets for clamped BaTiO₃ at room temperature can give, a sixth-order term bounds $P$. The conditions then secure only local stability of $P=0$, and hysteresis can appear as $C_s$ approaches $|C_f|$ from below.
